# Transmission Cross Coefficients as the Common Area of Three Discs: a program that tests the result

```python
"""Transmission cross coefficients (TCC) from boundary arcs of three discs.

Result under test: for a uniform circular source (radius sigma) and an ideal
in-focus pupil (radius 1), with frequencies in units of NA/wavelength,
  TCC(f, g) = area[D(0,sigma) & D(-f,1) & D(-g,1)] / (pi sigma^2),
where the area is a finite sum of Green's-theorem terms over circular arcs.
f, g: two mask frequencies; D(c,r): disc with centre c and radius r.
A disc is stored as (centre x, centre y, radius). Lengths are in nm.
"""
from functools import lru_cache
from math import atan2, cos, hypot, pi, remainder, sin, sqrt
import mpmath as mp
import numpy as np
from scipy.optimize import brentq

TURN = 2 * pi


def boundary_arcs(discs):
    """Arcs (disc index, start, end) bounding the common region."""
    arcs = []
    for i, (xi, yi, ri) in enumerate(discs):
        windows, hidden = [], False
        for j, (xj, yj, rj) in enumerate(discs):
            if i == j:
                continue
            d = hypot(xj - xi, yj - yi)
            if d >= ri + rj:
                return []
            if d <= rj - ri:
                continue
            if d <= ri - rj:
                hidden = True
                break
            diff, total = ri - rj, ri + rj
            along = (d * d + diff * total) / (2 * d)
            product = (total + d) * (total - d) * (d + diff) * (d - diff)
            half_chord = sqrt(product) / (2 * d)
            windows.append((atan2(yj - yi, xj - xi),
                            atan2(half_chord, along)))
        if hidden:
            continue
        if not windows:
            arcs.append((i, 0.0, TURN))
            continue
        cuts = sorted((c + s * w) % TURN for c, w in windows for s in (-1, 1))
        for start, end in zip(cuts, cuts[1:] + [cuts[0] + TURN]):
            middle = (start + end) / 2
            if end > start and all(abs(remainder(middle - c, TURN)) < w
                                   for c, w in windows):
                arcs.append((i, start, end))
    return arcs


def arc_term(disc, start, end):
    """Half the line integral of x dy - y dx along one arc."""
    x, y, r = disc
    return 0.5 * r * (r * (end - start) + x * (sin(end) - sin(start))
                      - y * (cos(end) - cos(start)))


def common_area(discs):
    discs = list(dict.fromkeys(discs))      # a shared circle counts once
    arcs = boundary_arcs(discs)
    return sum(arc_term(discs[i], s, e) for i, s, e in arcs), arcs


def three_discs(f, g, sigma):
    return [(0.0, 0.0, sigma), (-f[0], -f[1], 1.0), (-g[0], -g[1], 1.0)]


@lru_cache(maxsize=None)
def tcc(f, g, sigma):
    return common_area(three_discs(f, g, sigma))[0] / (pi * sigma**2)


def chord_area(discs, n=20000):
    """Independent area: quadrature of the common vertical chord length."""
    low = max(x - r for x, y, r in discs)
    high = min(x + r for x, y, r in discs)
    if high <= low:
        return 0.0
    u = (np.arange(n) + 0.5) * pi / n
    half = (high - low) / 2
    x = (high + low) / 2 - half * np.cos(u)
    tops, bottoms = [], []
    for cx, cy, r in discs:
        h = np.sqrt(np.maximum(r * r - (x - cx)**2, 0))
        tops.append(cy + h)
        bottoms.append(cy - h)
    length = np.min(tops, axis=0) - np.max(bottoms, axis=0)
    return float(np.sum(np.maximum(length, 0) * np.sin(u)) * half * pi / n)


# ---- Random triples: every topology, compared with chord quadrature
rng = np.random.default_rng(7)
counts, worst_area, pairwise_only = {}, 0.0, 0
for trial in range(1000):
    sigma = rng.uniform(0.1, 1.0) if trial < 800 else rng.uniform(1.0, 1.6)
    radii, angles = rng.uniform(0, 1.6, 2), rng.uniform(0, TURN, 2)
    f, g = [(float(r * np.cos(t)), float(r * np.sin(t)))
            for r, t in zip(radii, angles)]
    discs = three_discs(f, g, float(sigma))
    area, arcs = common_area(discs)
    worst_area = max(worst_area, abs(area - chord_area(discs)))
    if trial < 800:
        counts[len(arcs)] = counts.get(len(arcs), 0) + 1
        per_disc = [sum(a[0] == k for a in arcs) for k in range(3)]
        assert per_disc[0] <= 2 and max(per_disc[1:]) <= 1
        if not arcs and max(radii) < 1 + sigma \
                and hypot(f[0] - g[0], f[1] - g[1]) < 2:
            pairwise_only += 1
assert worst_area < 1e-7        # limited by kinks in the chord quadrature
assert set(counts) == {0, 1, 2, 3, 4}

# ---- All pairs overlap, yet the three discs share no point
trap = three_discs((-1.0, -0.9), (-1.0, 0.9), 0.5)
pair_areas = [chord_area([trap[i], trap[j]])
              for i, j in ((0, 1), (0, 2), (1, 2))]
assert min(pair_areas) > 1e-3
assert common_area(trap)[0] == 0 and chord_area(trap) == 0

# ---- Repeated circles
for f, sigma in (((0.8, 0.1), 0.5), ((0.0, 0.0), 1.0), ((0.7, 0.0), 1.0)):
    for g in (f, (0.0, 0.0)):
        discs = three_discs(f, g, sigma)
        assert abs(common_area(discs)[0] - chord_area(discs)) < 1e-7

# ---- Near tangency, against 50-digit arithmetic
mp.mp.dps = 50


def precise_lens(x, y, r):
    """Area shared by D(0,r) and D((x,y),1), for r < 1."""
    d = mp.sqrt(mp.mpf(x)**2 + mp.mpf(y)**2)
    r = mp.mpf(r)
    if d >= 1 + r:
        return mp.mpf(0)
    if d <= 1 - r:
        return mp.pi * r**2
    p = (d * d + r * r - 1) / (2 * d)
    q = d - p
    return (r * r * mp.acos(p / r) + mp.acos(q)
            - d * mp.sqrt(r * r - p * p))


worst_tangent = 0.0
for k in range(1, 16):
    for distance in (1.37 - 10.0**-k, 0.63 + 10.0**-k):
        f = (0.6 * distance, 0.8 * distance)
        area = common_area(three_discs(f, (0.0, 0.0), 0.37))[0]
        error = abs(area - precise_lens(-f[0], -f[1], 0.37))
        worst_tangent = max(worst_tangent, float(error))
assert worst_tangent < 1e-14

# ---- Small source: coherent limit inside, outside and on the pupil edge
inside = tcc((0.9, 0.0), (0.0, 0.95), 1e-3)
outside = tcc((1.1, 0.0), (0.0, 0.0), 1e-3)
edge = tcc((1.0, 0.0), (0.0, 0.0), 1e-3)
assert abs(inside - 1) < 1e-8 and outside == 0 and abs(edge - 0.5) < 1e-3

# ---- Worked example: square array of square holes (rough i-line values)
WAVELENGTH, NA, SIGMA, PITCH, HOLE = 365.0, 0.60, 0.5, 740.0, 370.0
REDUCTION = 4.0
STEP = WAVELENGTH / (NA * PITCH)
ALL_ORDERS = [(m, n) for m in range(-2, 3) for n in range(-2, 3)]
KEPT = [o for o in ALL_ORDERS if hypot(*o) * STEP < 1 + SIGMA]
POINTS = [(0.0, 0.0), (PITCH / 2, 0.0), (PITCH / 2, PITCH / 2)]


def amplitude(order, hole=HOLE):
    fill = hole / PITCH
    return float(fill**2 * np.sinc(order[0] * fill)
                 * np.sinc(order[1] * fill))


def tcc_image(x, y, hole=HOLE, wavelength=WAVELENGTH, blur=0.0):
    """Intensity over clear field; blur is a Gaussian rms length."""
    step = wavelength / (NA * PITCH)
    value = 0.0
    for a in KEPT:
        for b in KEPT:
            dm, dn = a[0] - b[0], a[1] - b[1]
            weight = tcc((a[0] * step, a[1] * step),
                         (b[0] * step, b[1] * step), SIGMA)
            damping = np.exp(-2 * (pi * blur / PITCH)**2 * (dm**2 + dn**2))
            value += (weight * amplitude(a, hole) * amplitude(b, hole)
                      * damping * cos(TURN * (dm * x + dn * y) / PITCH))
    return float(value)


def source_sum_image(n, defocus=0.0, wave_rms=0.0, vector=False):
    """Independent image: add coherent images over a grid of source points."""
    axis = (np.arange(n) + 0.5) * 2 * SIGMA / n - SIGMA
    sx, sy = np.meshgrid(axis, axis)
    keep = sx**2 + sy**2 <= SIGMA**2
    sx, sy = sx[keep], sy[keep]
    parts = 6 if vector else 1
    fields = np.zeros((len(POINTS), parts, sx.size), complex)
    clear = 1.0
    for order in ALL_ORDERS:
        px, py = sx + order[0] * STEP, sy + order[1] * STEP
        rho2 = px**2 + py**2
        passed = rho2 <= 1
        if not passed.any():
            continue
        rho2 = np.minimum(rho2, 1)
        gamma = np.sqrt(1 - NA**2 * rho2)
        zernike = sqrt(5) * (6 * rho2**2 - 6 * rho2 + 1)
        phase = TURN * (defocus * gamma / WAVELENGTH + wave_rms * zernike)
        wave = amplitude(order) * passed * np.exp(1j * phase)
        components = [1.0]
        if vector:
            a, b = NA * px, NA * py
            cross = -a * b / (1 + gamma)
            mask_cosine = np.sqrt(1 - (NA / REDUCTION)**2 * rho2)
            flux = mask_cosine / gamma
            wave = wave * np.sqrt(flux / 2)
            components = [1 - a * a / (1 + gamma), cross, -a,
                          cross, 1 - b * b / (1 + gamma), -b]
            if order == (0, 0):
                clear = flux.mean()
        for k, (x, y) in enumerate(POINTS):
            shift = np.exp(1j * TURN * (order[0] * x + order[1] * y) / PITCH)
            for c, component in enumerate(components):
                fields[k, c] += wave * component * shift
    return (np.abs(fields)**2).sum(axis=1).mean(axis=1) / clear


image = np.array([tcc_image(*p) for p in POINTS])
direct = source_sum_image(800)
image_error = float(np.max(np.abs(image - direct)))
assert len(KEPT) == 9
assert image_error < 2e-4       # pupil edges cut the cells of the source grid

freq = [(m * STEP, n * STEP) for m, n in KEPT]
matrix = np.array([[tcc(f, g, SIGMA) for g in freq] for f in freq])
eigenvalues = np.linalg.eigvalsh(matrix)
assert np.allclose(matrix, matrix.T, atol=1e-14)
assert eigenvalues[0] > -1e-13

half_width = brentq(lambda x: tcc_image(x, 0.0) - image[0] / 2, 0, PITCH / 2)

# ---- Output
print(f"wavelength = {WAVELENGTH:.0f} nm, NA = {NA:.2f}, sigma = {SIGMA:.2f}")
print(f"pitch = {PITCH:.0f} nm, hole width = {HOLE:.0f} nm")
print(f"order spacing = {STEP:.6f} NA/wavelength")
print(f"orders that can reach the image = {len(KEPT)}")
print(f"source disc area = {pi * SIGMA**2:.6f} (NA/wavelength)^2")
print("TCC for pairs of orders (dimensionless), with arc count:")
example_counts = set()
for a, b in (((0, 0), (0, 0)), ((1, 0), (0, 0)), ((1, 0), (1, 0)),
             ((1, 0), (0, 1)), ((1, 0), (-1, 0)), ((1, 1), (0, 0)),
             ((1, 1), (-1, -1)), ((2, 0), (0, 0))):
    discs = three_discs((a[0] * STEP, a[1] * STEP),
                        (b[0] * STEP, b[1] * STEP), SIGMA)
    area, arcs = common_area(discs)
    assert abs(area - chord_area(discs)) < 1e-7
    example_counts.add(len(arcs))
    print(f"  {a},{b}: TCC = {area / (pi * SIGMA**2):.6f}, arcs {len(arcs)}")
assert example_counts == {0, 1, 2, 3, 4}

discs = three_discs((STEP, 0.0), (-STEP, 0.0), SIGMA)
area, arcs = common_area(discs)
print("Arcs for (1,0),(-1,0): angles in degrees, area in (NA/wavelength)^2")
names = ("source", "pupil at -f", "pupil at -g")
for i, start, end in arcs:
    print(f"  {names[i]}: {np.degrees(start):.4f} to {np.degrees(end):.4f},"
          f" term {arc_term(discs[i], start, end):.6f}")
print(f"  sum of arc terms = {area:.6f} (NA/wavelength)^2")
print(f"  chord quadrature = {chord_area(discs):.6f} (NA/wavelength)^2")

print("Intensity / clear field: from TCC, from source-point sum")
labels = ("hole centre", "midway along side", "midway along diagonal")
for label, value, check in zip(labels, image, direct):
    print(f"  {label}: {value:.5f}, {check:.5f}")
print(f"largest image difference = {image_error:.1e} of clear field")
print(f"image width along x at half peak = {2 * half_width:.1f} nm")
print(f"TCC matrix: trace = {eigenvalues.sum():.5f},"
      f" largest eigenvalue = {eigenvalues[-1]:.5f}")
print(f"smallest TCC eigenvalue = {eigenvalues[0]:.5f}")

print("Random triples with sigma <= 1, number by arc count:")
print("  " + ", ".join(f"{k} arcs: {counts[k]}" for k in sorted(counts)))
print(f"  empty although all pairs overlap: {pairwise_only}")
print(f"largest area error against chords (1000 triples) = {worst_area:.1e}")
print(f"largest absolute near-tangent area error = {worst_tangent:.1e}")
print("Empty triple, sigma 0.5, f = (-1,-0.9), g = (-1,0.9): pair areas")
print("  " + ", ".join(f"{v:.5f}" for v in pair_areas)
      + f"; common area {common_area(trap)[0]:.1f}")
print(f"sigma = 0.001: TCC inside {inside:.6f}, edge {edge:.6f},"
      f" outside {outside:.1f}")

DEFOCUS, WAVE_RMS, OFFSET, BLUR = 300.0, 0.03, 3.0, 30.0
edge_bias = 0.1 * WAVELENGTH / REDUCTION
base = source_sum_image(300)
effects = [
    ("vector fields in air with radiometric weighting, unpolarized",
     source_sum_image(300, vector=True) - base),
    (f"defocus {DEFOCUS:.0f} nm",
     source_sum_image(300, defocus=DEFOCUS) - base),
    (f"spherical aberration {WAVE_RMS:.2f} wave rms",
     source_sum_image(300, wave_rms=WAVE_RMS) - base),
    (f"wavelength offset +{OFFSET:.0f} nm",
     np.array([tcc_image(*p, wavelength=WAVELENGTH + OFFSET)
               for p in POINTS]) - image),
    (f"hole narrowed by {edge_bias:.1f} nm per edge at wafer",
     np.array([tcc_image(*p, hole=HOLE - 2 * edge_bias)
               for p in POINTS]) - image),
    (f"resist blur {BLUR:.0f} nm rms",
     np.array([tcc_image(*p, blur=BLUR) for p in POINTS]) - image)]
print("Neglected effects: change at hole centre, midway along side")
print("  (in units of the clear-field intensity)")
for label, change in effects:
    print(f"  {label}: {change[0]:+.4f}, {change[1]:+.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
wavelength = 365 nm, NA = 0.60, sigma = 0.50
pitch = 740 nm, hole width = 370 nm
order spacing = 0.822072 NA/wavelength
orders that can reach the image = 9
source disc area = 0.785398 (NA/wavelength)^2
TCC for pairs of orders (dimensionless), with arc count:
  (0, 0),(0, 0): TCC = 1.000000, arcs 1
  (1, 0),(0, 0): TCC = 0.671226, arcs 2
  (1, 0),(1, 0): TCC = 0.671226, arcs 2
  (1, 0),(0, 1): TCC = 0.459408, arcs 3
  (1, 0),(-1, 0): TCC = 0.342452, arcs 4
  (1, 1),(0, 0): TCC = 0.256464, arcs 2
  (1, 1),(-1, -1): TCC = 0.000000, arcs 0
  (2, 0),(0, 0): TCC = 0.000000, arcs 0
Arcs for (1,0),(-1,0): angles in degrees, area in (NA/wavelength)^2
  source: 84.8216 to 95.1784, term 0.022595
  source: 264.8216 to 275.1784, term 0.022595
  pupil at -f: 330.1349 to 389.8651, term 0.111886
  pupil at -g: 150.1349 to 209.8651, term 0.111886
  sum of arc terms = 0.268961 (NA/wavelength)^2
  chord quadrature = 0.268961 (NA/wavelength)^2
Intensity / clear field: from TCC, from source-point sum
  hole centre: 0.62212, 0.62211
  midway along side: 0.03414, 0.03414
  midway along diagonal: 0.02643, 0.02642
largest image difference = 5.7e-06 of clear field
image width along x at half peak = 338.6 nm
TCC matrix: trace = 4.71076, largest eigenvalue = 3.13354
smallest TCC eigenvalue = 0.02446
Random triples with sigma <= 1, number by arc count:
  0 arcs: 188, 1 arcs: 86, 2 arcs: 327, 3 arcs: 180, 4 arcs: 19
  empty although all pairs overlap: 5
largest area error against chords (1000 triples) = 2.1e-09
largest absolute near-tangent area error = 1.0e-16
Empty triple, sigma 0.5, f = (-1,-0.9), g = (-1,0.9): pair areas
  0.06460, 0.06460, 0.11745; common area 0.0
sigma = 0.001: TCC inside 1.000000, edge 0.499894, outside 0.0
Neglected effects: change at hole centre, midway along side
  (in units of the clear-field intensity)
  vector fields in air with radiometric weighting, unpolarized: -0.0127, +0.0103
  defocus 300 nm: -0.0550, +0.0169
  spherical aberration 0.03 wave rms: -0.0184, +0.0009
  wavelength offset +3 nm: -0.0158, +0.0009
  hole narrowed by 9.1 nm per edge at wafer: -0.0723, -0.0073
  resist blur 30 nm rms: -0.0255, +0.0045
ALL CHECKS PASSED
```
